# Isostatic silica: nine constraints per formula unit and the remaining floppy modes

**Theorem.** Consider a periodic SiO$_2$ network in which every Si is bonded to four O atoms at the corners of a regular tetrahedron, and every O to two Si atoms. Hold all Si–O lengths and all O–Si–O angles fixed to first order in the displacements, and leave the Si–O–Si angles free.

(a) The local constraints number $4+5=9$ per formula unit, equal to the number of coordinates. At every wavevector $\mathbf k$ the number $N_0$ of floppy modes therefore equals the number $N_s$ of states of self-stress.

(b) In cristobalite with straight Si–O–Si bridges, $N_0(\mathbf k)$ is the number of vectors $\mathbf v$, among the six shortest lattice vectors (one from each pair $\pm\mathbf v$), for which $\mathbf k\cdot\mathbf v$ is a multiple of $2\pi$. It vanishes for all $\mathbf k$ outside a family of planes.

(c) If the tetrahedra of this network are turned alternately by $\pm\phi$ about a cube axis, so that the bridges bend, then for all but isolated values of $\phi$, $N_0(\mathbf k)=0$ for almost every $\mathbf k$.

Part (a) is Maxwell's balance, $N_0-N_s=0$, and "isostatic" is often used for this balance alone. It does not say that both numbers are zero. Parts (b) and (c) supply that for specific networks, with the exceptions stated.

## Conventions

The cell is fixed and holds $n$ formula units. An atom $j$ in the cell at lattice vector $\mathbf R$ moves by $\mathbf u_j e^{i\mathbf k\cdot\mathbf R}$, so there are $9n$ complex amplitudes. The matrix $C(\mathbf k)$ turns them into first-order changes of the constrained lengths and angles. A floppy mode is a solution of $Cu=0$; rigid translations at $\mathbf k=0$ are included. A self-stress is a set of generalized tensions $t$ with $C^\dagger t=0$: the tensions exert no net force on any atom. Atomic units are used in the algebra, so a mode energy equals its frequency $\omega$.

For a bond with unit vector $\mathbf n$ from Si to O, differentiating the length gives
$$\delta l=\mathbf n\cdot(\mathbf u_{\rm O}-\mathbf u_{\rm Si}).$$
For two bonds with unit vectors $\mathbf a,\mathbf b$, lengths $l_a,l_b$ and angle $\theta$, put $c=\cos\theta=\mathbf a\cdot\mathbf b$, and let $\mathbf w_a,\mathbf w_b$ be the displacements of the O atoms relative to Si. A unit vector changes by the transverse part of the displacement, $\delta\mathbf a=[\mathbf w_a-\mathbf a(\mathbf a\cdot\mathbf w_a)]/l_a$. Inserting this in $-\sin\theta\,\delta\theta=\delta\mathbf a\cdot\mathbf b+\mathbf a\cdot\delta\mathbf b$ gives
$$\delta\theta=-\frac{1}{\sin\theta}\left[\frac{(\mathbf b-c\,\mathbf a)\cdot\mathbf w_a}{l_a}+\frac{(\mathbf a-c\,\mathbf b)\cdot\mathbf w_b}{l_b}\right].$$

## Lemma 1: independent angles at one atom

*Let $r\ge3$ bond directions $\mathbf a_i$, no two of them collinear, include three that are linearly independent. Then $2r-3$ of their mutual angles are independent.*

*Proof.* Each direction has two degrees of freedom, $2r$ in all. We find the changes that keep every angle. They obey
$$\delta\mathbf a_i\cdot\mathbf a_j+\mathbf a_i\cdot\delta\mathbf a_j=0$$
for all $i,j$, where $i=j$ expresses unit length. Let $\mathbf a_1,\mathbf a_2,\mathbf a_3$ be the independent directions and define a linear map $W$ by $W\mathbf a_i=\delta\mathbf a_i$ for these three. The conditions say that $W$ is antisymmetric, so $W\mathbf a=\boldsymbol\omega\times\mathbf a$ for some $\boldsymbol\omega$. For any further direction $\mathbf a_m$ and $j=1,2,3$,
$$\delta\mathbf a_m\cdot\mathbf a_j=-\mathbf a_m\cdot(\boldsymbol\omega\times\mathbf a_j)=(\boldsymbol\omega\times\mathbf a_m)\cdot\mathbf a_j ,$$
hence $\delta\mathbf a_m=\boldsymbol\omega\times\mathbf a_m$. The angle-preserving changes are the three rotations, and the rank is $2r-3$. $\square$

For $r=2$ non-collinear bonds there is one angle, which the same formula gives.

At Si, $r=4$ gives five independent angles out of six. For a regular tetrahedron the dependence is explicit. Since $\sum_i\mathbf a_i=0$, the quantity $|\sum_i\mathbf a_i|^2=4+2\sum_{i<j}\cos\theta_{ij}$ has zero first-order change. All $\sin\theta_{ij}$ are equal, so
$$\sum_{i<j}\delta\theta_{ij}=0 .$$
Any five angles thus determine the sixth, and from here on $C$ contains five angles per Si.

The four lengths involve radial displacements and the angles involve transverse ones, so the two sets are independent. One SiO$_4$ unit has nine independent constraints on $5\times3=15$ coordinates. The six remaining motions are its translations and rotations: the unit is rigid.

## Proof of (a)

Each Si–O bond belongs to one Si, so there are four lengths and five angles per formula unit, against $3\times3=9$ coordinates. Then $C(\mathbf k)$ is a square matrix of size $9n$, and
$$N_0=9n-\operatorname{rank}C,\qquad N_s=9n-\operatorname{rank}C^\dagger .$$
A matrix and its adjoint have equal rank, so $N_0=N_s$. $\square$

The nine constraints are independent within one tetrahedron. Whether they remain so across the network depends on how the tetrahedra are joined. Suppose two tetrahedra share an edge. The distance between the two shared O atoms is then fixed twice, which is a self-stress at every $\mathbf k$, and by (a) a floppy mode accompanies it at every $\mathbf k$. The count is still nine, but the network has both a state of self-stress and a floppy mode at every wavevector.

A useful criterion follows from the form of $C$. Its elements are finite sums of Bloch factors, so $\det C$ is an analytic function of the phases $\theta_i=\mathbf k\cdot\mathbf a_i$. If it is nonzero at one $\mathbf k$, its zeros have measure zero. These zeros form a closed set, which finitely many boxes of arbitrarily small total volume can cover. The fraction of floppy modes on an ever finer mesh of wavevectors therefore tends to zero.

## Proof of (b)

**Geometry.** Put one Si at the origin and its O atoms at $\mathbf t_j$, $j=0,\dots,3$, the corners of a regular tetrahedron. With straight bridges the second Si lies at $2\mathbf t_0$ and has arms $-\mathbf t_j$. The arm $-\mathbf t_j$ ends at
$$2\mathbf t_0-\mathbf t_j=\mathbf t_j+\mathbf a_j,\qquad \mathbf a_j=2(\mathbf t_0-\mathbf t_j),$$
which is atom O$_j$ in the cell $\mathbf a_j$. Here $\mathbf a_0=0$, and $\mathbf a_1,\mathbf a_2,\mathbf a_3$ are the primitive lattice vectors. The cell has $n=2$ and 18 coordinates.

**Elimination of Si.** The constraints on one SiO$_4$ are equivalent to fixing its six O–O distances and letting Si follow. In one direction, a rigid unit keeps those distances. Conversely, let the six distances be fixed to first order. Take positions $\mathbf e_i$ and displacements $\mathbf w_i$ of three O atoms relative to the fourth. Then $\mathbf e_i\cdot\mathbf w_i=0$, and the edges between the three give $\mathbf e_i\cdot\mathbf w_j+\mathbf e_j\cdot\mathbf w_i=0$. As in Lemma 1, this is a rotation, so the four O atoms move rigidly. The Si displacement is then unique, because the bond directions span space and the lengths are fixed. Floppy modes can therefore be counted with the 12 oxygen amplitudes.

**Edge equations.** Let $\mathbf n_{ij}$ be the unit vector along $\mathbf t_i-\mathbf t_j$. The first tetrahedron requires
$$\mathbf n_{ij}\cdot(\mathbf u_i-\mathbf u_j)=0 .$$
In the second, the corresponding edge is $-(\mathbf t_i-\mathbf t_j)$, parallel to the first, and its ends lie in cells $\mathbf a_i$ and $\mathbf a_j$. Dividing its equation by $e^{i\mathbf k\cdot\mathbf a_i}$ gives
$$\mathbf n_{ij}\cdot(\mathbf u_i-e^{i\alpha_{ij}}\mathbf u_j)=0,\qquad \alpha_{ij}=\mathbf k\cdot\mathbf v_{ij},\quad \mathbf v_{ij}=\mathbf a_j-\mathbf a_i=2(\mathbf t_i-\mathbf t_j).$$
Subtracting the second equation from the first leaves
$$(e^{i\alpha_{ij}}-1)\,\mathbf n_{ij}\cdot\mathbf u_j=0 .$$
If $\alpha_{ij}$ is not a multiple of $2\pi$, then $\mathbf n_{ij}\cdot\mathbf u_j=0$, and by the first equation $\mathbf n_{ij}\cdot\mathbf u_i=0$ too. If it is a multiple of $2\pi$, the two equations coincide and one common value of the projections stays free.

**Counting.** At each O$_i$ the three vectors $\mathbf n_{ij}$, $j\neq i$, are the edges meeting at a tetrahedron corner and are linearly independent. The three projections $\mathbf n_{ij}\cdot\mathbf u_i$ can thus replace the components of $\mathbf u_i$. The 12 projections fall into six pairs, one per edge, and no equation links different pairs. Each edge contributes one floppy mode if $\mathbf k\cdot\mathbf v_{ij}\in2\pi\mathbb Z$, and none otherwise. $\square$

At $\mathbf k=0$ all six conditions hold and $N_0=6$. Three of these modes are translations. The other three turn neighbouring tetrahedra in opposite senses: a displacement $\boldsymbol\omega\times\mathbf t_j$ of O$_j$ is a rotation by $\boldsymbol\omega$ about the first Si. About the second, where the arm is $-\mathbf t_j$, it equals $(-\boldsymbol\omega)\times(-\mathbf t_j)$, a rotation by $-\boldsymbol\omega$.

For a crystal of $L\times L\times L$ cells, $\mathbf k\cdot\mathbf a_i=2\pi m_i/L$. Each of the six conditions is one congruence, such as $m_1=0$ or $m_1=m_2$ modulo $L$, and is met by $L^2$ of the $L^3$ wavevectors. Hence
$$\sum_{\mathbf k}N_0(\mathbf k)=6L^2,\qquad \frac{6L^2}{18L^3}=\frac1{3L}.$$
The floppy modes grow in number like a surface while the coordinates grow like a volume. For $L=6$ the formula gives 216 modes out of 3888, a fraction 0.056. The rank of $C$, computed at every mesh point for $L=2,3,4,6$, agrees with the edge rule.

## Proof of (c)

Let $R(\phi)$ be a rotation about $z$, a cube axis of the straight structure. Give the two Si atoms the arms $R(\phi)\mathbf t_j$ and $-R(-\phi)\mathbf t_j$. The bonds close if
$$\mathbf a_j=[R(\phi)+R(-\phi)](\mathbf t_0-\mathbf t_j),\qquad R(\phi)+R(-\phi)=\operatorname{diag}(2\cos\phi,\,2\cos\phi,\,2).$$
The tetrahedra stay regular while the lattice shrinks by $\cos\phi$ in the $xy$ plane. This continues one of the rotations found at $\mathbf k=0$ to finite amplitude.

Seen from O$_j$, the two bonds are $-R(\phi)\mathbf t_j$ and $R(-\phi)\mathbf t_j$. For bond length $d$, $\mathbf t_j$ has squared $z$ component $d^2/3$ and squared in-plane length $2d^2/3$. The relative turn is $2\phi$, so
$$\cos(\text{Si–O–Si})=-\frac{1+2\cos2\phi}{3}.$$

At fixed Bloch phases $\det C$ is analytic in $\phi$, since the arms are trigonometric functions of $\phi$ and the lengths and tetrahedral angles do not change. Choose phases for which no edge condition of (b) holds. The determinant is nonzero at $\phi=0$, so its zeros in $\phi$ are isolated. For every other $\phi$ it is nonzero at these phases, and by the criterion above it is nonzero for almost every $\mathbf k$. $\square$

For $\phi=20^\circ$, $\cos40^\circ=0.766$ gives a cosine of $-0.844$ and a bridge angle of $147.6^\circ$. The computed rank is the full 18 at phases $(0.7,1.9,-1.1)$ and at 200 random wavevectors, so this $\phi$ is not among the exceptions. Special wavevectors still carry floppy modes. The meshes $L=2,3,4,6$ contain 5, 11, 13 and 21, including the three translations, against 24, 54, 96 and 216 for straight bridges. No formula for the bent sequence is derived here.

## Remark 1: other sets of constraints

At the generic phases above, the bent network gives the following numbers per formula unit.

| Fixed quantities | Constraints | Floppy | Self-stress |
|---|---:|---:|---:|
| bonds | 4 | 5 | 0 |
| bonds, Si angles | 9 | 0 | 0 |
| bonds, Si and O angles | 11 | 0 | 2 |

A bent bridge adds one angle, and there are two O atoms per formula unit, hence 11. A straight bridge differs. Its deviation from $180^\circ$ is, to first order, the length of the transverse vector
$$\boldsymbol\delta=\frac1d\left[(\mathbf u_{\rm Si}-\mathbf u_{\rm O})+(\mathbf u_{\rm Si'}-\mathbf u_{\rm O})\right]_\perp ,$$
so holding it straight costs two conditions.

The surplus has a mechanical meaning. Let the preferred lengths and independent angles change by small arbitrary amounts $s$. At a wavevector where $\det C\neq0$, the equation $Cu=s$ has a solution and the network adapts without stress. At $\mathbf k=0$ this fails in a fixed cell: the three translations are floppy modes, so by (a) there are at least three self-stresses, and a change that is the same in every cell can leave stress. With 11 constraints a solution requires $s$ to be orthogonal to every self-stress. In the two-unit cell there are 22 constraints and four self-stresses, so for independent Gaussian components of equal variance (here in angstrom and radian) the mean squared fraction left unmatched is $4/22$, a root mean square of 0.43. One random draw left 0.45 of the norm of $s$. With nine constraints per formula unit, at the same generic phases, the misfit was zero to rounding.

## Remark 2: cut bridges in low-k films

In organosilicate dielectrics some bridges are replaced by terminal groups. Treat each group as a point held by its bond length and by the angles at Si. Replacing one bridging O by two such points adds three coordinates and no constraint. The rank cannot fall: moving the two points together recovers the old network, so $C=C'P$, where $C'$ belongs to the cut network and $P$ copies the old O displacement to both points. Thus $\operatorname{rank}C'\ge\operatorname{rank}C$. If $C$ had full rank, each cut creates three floppy modes, or $3/2$ per terminal group. The computed cell, with one bridge cut in every cell, has three at the generic phases above. Without full rank only the difference $N_0-N_s$ is certain to rise by three. At $\mathbf k=0$, where $C$ never has full rank in a fixed cell, a cut can remove three self-stresses and leave the number of floppy modes unchanged.

With $x$ terminal groups per Si there are $(4-x)/2$ bridging O atoms and
$$3+\tfrac32(4-x)+3x=9+\tfrac32x$$
coordinates per Si, against nine constraints. If the angles at bent O atoms are also stiff enough to count, the constraints number $9+(4-x)/2=11-x/2$, and
$$N_0-N_s=\left(9+\tfrac32x\right)-\left(11-\tfrac12x\right)=2x-2 \quad\text{per Si}.$$
In this mean-field count the balance moves from $x=0$ to $x=1$. Which count applies depends on how stiff the oxygen angle is compared with the other forces.

## Remark 3: vibrations with a weak oxygen angle

Real Si–O–Si bridges resist changes of their angle, but they generally prefer a bent shape. The model here instead takes the straight bridge as the energy minimum. It shows how a weak angular force lifts a floppy mode and does not describe the vibrations of real silica. Give the straight network harmonic bond and Si-angle forces, with dynamical matrix $D_0$, and add the energy $\frac\kappa2|\boldsymbol\delta|^2$ per bridge. With $B$ the matrix producing all $\boldsymbol\delta$ and $M$ the masses,
$$D=D_0+\kappa\,M^{-1/2}B^\dagger B\,M^{-1/2}.$$
Let $e$ be a normalized floppy mode in mass-weighted coordinates, $D_0e=0$. The lowest eigenvalue of $D$ cannot exceed the expectation value in $e$:
$$\omega_{\min}^2\le e^\dagger De=\kappa\,|BM^{-1/2}e|^2 .$$
If the floppy mode is unique, first-order perturbation theory makes the right side the leading term for small $\kappa$, so $\omega\propto\sqrt\kappa$.

As an example take $d=1.6$ angstrom, bond stiffness 30 eV/angstrom$^2$, stiffness 5 eV/rad$^2$ for each of the six angles at Si, and masses 28 and 16 u. These are round model values, not a fit to silica. At phases $(1.0,1.0,2.2)$ the differences $\theta_j-\theta_i$, with $\theta_0=0$, are $1.0$, $1.0$, $2.2$, $0$, $1.2$ and $1.2$. One is a multiple of $2\pi$, so there is one floppy mode. The next mode lies at 0.0128 eV and the highest at 0.149 eV.

The first-order energy is $0.0140\sqrt{\kappa}$ eV, with $\kappa$ in eV/rad$^2$. For $\kappa=0.01$ this is $0.0140\times0.1=0.00140$ eV, and full diagonalization gives 0.00139 eV. For $\kappa=0.1$ the values are 0.0044 and 0.0042 eV, an excess of 5% relative to the full result. For $\kappa=1$ they are 0.0140 and 0.0091 eV, an excess of 55%. The first-order energy then lies above the next mode of $D_0$, so the bending term is no longer a small perturbation. The square-root law belongs to the regime where the lifted mode stays well below its neighbours.

The theorem concerns ideal units and first-order displacements. For a periodic model of a glass, part (a) holds if the bonding is complete throughout. The tetrahedra need not be exactly regular, since Lemma 1 gives five independent angles for any four bond directions that span space, no two of them collinear. In an irregular unit the five angles kept in $C$ must be chosen so that they are independent. The absence of bulk floppy modes must be established for the network in question, for instance by finding one wavevector of its periodic model at which $C$ has full rank.

## Numbers as computed

```
Si-O length (angstrom): 1.6
angles at one Si, all and independent: 6 5
independent constraints of one SiO4: 9
independent angles for 2 neighbours: 1
independent angles for 3 neighbours: 3
independent angles for 4 neighbours: 5
independent angles for 5 neighbours: 7
independent angles for 6 neighbours: 9
turn of tetrahedra phi (degree): 20.0
Si-O-Si angle (degree): 147.57
generic Bloch phases (rad): [0.7, 1.9, -1.1]
bonds only, per SiO2: constraints 4, floppy 5, self-stress 0
bonds + Si angles, per SiO2: constraints 9, floppy 0, self-stress 0
bonds + Si + O angles, per SiO2: constraints 11, floppy 0, self-stress 2
random wavevectors tested, smallest rank of 18: 200 18
relative misfit with 9 constraints: 2.7e-15
relative misfit with 11 constraints: 0.452
floppy modes per cut bridge, per terminal group: 3 1.5
L=2: zero modes straight 24, bent 5, of 144; straight fraction 0.1667
L=3: zero modes straight 54, bent 11, of 486; straight fraction 0.1111
L=4: zero modes straight 96, bent 13, of 1152; straight fraction 0.0833
L=6: zero modes straight 216, bent 21, of 3888; straight fraction 0.0556
bond stiffness (eV/angstrom^2): 30.0
Si angle stiffness (eV/rad^2): 5.0
masses Si, O (u): 28.0 16.0
Bloch phases on floppy plane (rad): [1.0, 1.0, 2.2]
next mode above the floppy one (eV): 0.01278
highest mode (eV): 0.14879
kappa 0.001 eV/rad^2: floppy mode (eV) full 0.000443, first order 0.000443
kappa 0.01 eV/rad^2: floppy mode (eV) full 0.001394, first order 0.001401
kappa 0.1 eV/rad^2: floppy mode (eV) full 0.004222, first order 0.004430
kappa 1 eV/rad^2: floppy mode (eV) full 0.009056, first order 0.014009
```
